# The primitive-cell k-points equivalent to a supercell sampling: a numerical check

```python
# Result under test. Primitive vectors: rows of A; B = 2 pi A^{-T}; supercell As = S A,
# S integer, N = |det S|. (a) N primitive k (mod reciprocal lattice) fold on each K:
# k = K + g. (b) With Smith form U S V = D = diag(d1,d2,d3), g_n = n D^{-1} V^T B,
# group Z_d1 x Z_d2 x Z_d3. (c) With W[t mu, g nu] = exp(i(K+g).t)/sqrt(N) delta, t the
# primitive lattice points in the supercell, W^+ Hs(K) W = direct sum of H(K+g); same
# for the overlap O. Also: plane-wave blocks, zone averages, broken periodicity.
# Hartree atomic units. Model: fcc, two s orbitals per cell, round parameters.
import itertools
from math import gcd
from functools import reduce
import numpy as np
from scipy.linalg import eigh, block_diag
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
a, alpha, t0, rcut = 8.0, 0.25, 0.8, 17.5
eps = np.array([-0.5, 0.1])
A = a / 2 * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
B = 2 * np.pi * np.linalg.inv(A).T
tau = np.array([[0., 0, 0], [a / 4, a / 4, a / 4]])
CUBE = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
SKEW = np.array([[2, 1, 0], [0, 3, 0], [0, 0, -2]])

def idet(M): return int(round(np.linalg.det(M)))
def box(lo, hi): return np.array(list(itertools.product(*[range(l, h) for l, h in zip(lo, hi)])))
def recip(cell): return 2 * np.pi * np.linalg.inv(cell).T
def fmt(v, p=5): return ' '.join(f'{x:.{p}f}' for x in v)
def as_set(x): return set(map(tuple, x.tolist()))

def scaled_inverse(M):  # integer matrix |det M| M^{-1}
    R = np.rint(abs(idet(M)) * np.linalg.inv(M)).astype(int)
    assert (R @ M == abs(idet(M)) * np.eye(3, dtype=int)).all()
    return R

def points_in_cell(M):  # brute force: integer n with n M^{-1} in [0,1)^3
    r = np.abs(M).sum(axis=0)
    n = box(-r, r + 1)
    num = n @ scaled_inverse(M)
    keep = ((num >= 0) & (num < abs(idet(M)))).all(axis=1)
    return n[keep], num[keep]

def smith(S):
    D, U, V = S.copy(), np.eye(3, dtype=int), np.eye(3, dtype=int)
    for p in range(3):
        while True:
            sub = np.abs(D[p:, p:])
            i, j = np.unravel_index(np.argmin(np.where(sub == 0, 10**9, sub)), sub.shape)
            i, j = i + p, j + p
            D[[p, i]] = D[[i, p]]; U[[p, i]] = U[[i, p]]
            D[:, [p, j]] = D[:, [j, p]]; V[:, [p, j]] = V[:, [j, p]]
            for i in range(p + 1, 3):
                q = D[i, p] // D[p, p]; D[i] -= q * D[p]; U[i] -= q * U[p]
            for j in range(p + 1, 3):
                q = D[p, j] // D[p, p]; D[:, j] -= q * D[:, p]; V[:, j] -= q * V[:, p]
            if D[p + 1:, p].any() or D[p, p + 1:].any():
                continue
            bad = np.argwhere(D[p + 1:, p + 1:] % D[p, p] != 0)
            if len(bad) == 0:
                break
            i = bad[0][0] + p + 1
            D[p] += D[i]; U[p] += U[i]
        if D[p, p] < 0:
            D[p] *= -1; U[p] *= -1
    return U, np.diag(D).copy(), V

def folded_group(S):  # numerators over N of g in the basis B, from the Smith form
    U, d, V = smith(S)
    N = int(np.prod(d))
    return (box([0, 0, 0], d) * (N // d)) @ V.T % N

def check_group(S):
    N = abs(idet(S))
    U, d, V = smith(S)
    assert (U @ S @ V == np.diag(d)).all() and abs(idet(U)) == 1 and abs(idet(V)) == 1
    assert d[1] % d[0] == 0 and d[2] % d[1] == 0
    pairs = list(itertools.combinations(range(3), 2))
    minors = [int(S[i, k] * S[j, l] - S[i, l] * S[j, k]) for i, j in pairs for k, l in pairs]
    assert d[0] == reduce(gcd, map(int, S.ravel())) and d[0] * d[1] == reduce(gcd, minors)
    _, brute = points_in_cell(S.T)
    tn, tnum = points_in_cell(S)
    assert len(brute) == N and len(tn) == N
    gn = folded_group(S)
    assert as_set(gn) == as_set(brute)
    assert as_set((brute[:, None] + brute[None]).reshape(-1, 3) % N) == as_set(brute)
    for j in range(1, N + 1):
        assert ((j * brute) % N == 0).all(axis=1).sum() == np.prod([gcd(j, int(x)) for x in d])
    g = gn / N @ B
    assert np.abs(np.exp(1j * g @ (S @ A).T) - 1).max() < 1e-10
    F = np.exp(1j * (tn @ A) @ g.T) / np.sqrt(N)
    assert np.abs(F.conj().T @ F - np.eye(N)).max() < 1e-10
    tl = box([0, 0, 0], d) @ scaled_inverse(V)
    assert as_set(tl @ scaled_inverse(S) % N) == as_set(tnum)
    dft = [np.exp(2j * np.pi * np.outer(np.arange(x), np.arange(x)) / x) for x in d]
    assert np.abs(np.exp(1j * (tl @ A) @ g.T) - reduce(np.kron, dft)).max() < 1e-8
    return U, d, V

rng = np.random.default_rng(1)
ntested = 0
while ntested < 150:
    S = rng.integers(-3, 4, (3, 3))
    if idet(S) != 0:
        check_group(S); ntested += 1

def pair_table(cell, sites, onsite):  # real-space h and s between sites, all lattice shifts
    diam = np.linalg.norm(sites[:, None] - sites[None], axis=2).max()
    r = np.ceil((rcut + diam) * np.linalg.norm(recip(cell), axis=1) / (2 * np.pi)).astype(int)
    T = box(-r, r + 1) @ cell
    T = T[np.linalg.norm(T, axis=1) < rcut + diam]
    d2 = ((sites[None, None] + T[:, None, None] - sites[None, :, None]) ** 2).sum(axis=3)
    s = np.where(d2 < rcut ** 2, np.exp(-alpha * d2 / 2), 0.0)
    return T, np.where(d2 < 1e-9, onsite[None, :, None], -t0 * s), s

def bloch(tab, k):
    ph = np.exp(1j * tab[0] @ k)
    return np.tensordot(ph, tab[1], 1), np.tensordot(ph, tab[2], 1)
def bands(tab, k): return eigh(*bloch(tab, k), eigvals_only=True)
prim = pair_table(A, tau, eps)

def super_table(S):
    tn, _ = points_in_cell(S)
    sites = ((tn @ A)[:, None] + tau[None]).reshape(-1, 3)
    return tn, pair_table(S @ A, sites, np.tile(eps, len(tn)))

def check_blocks(S, Kfrac):
    N = abs(idet(S)); tn, tab = super_table(S)
    K = Kfrac @ recip(S @ A); ks = K + folded_group(S) / N @ B
    Hs, Os = bloch(tab, K)
    W = np.kron(np.exp(1j * (tn @ A) @ ks.T) / np.sqrt(N), np.eye(2))
    err = max(np.abs(W.conj().T @ M @ W - block_diag(*[bloch(prim, k)[c] for k in ks])).max()
              for c, M in enumerate((Hs, Os)))
    Es = eigh(Hs, Os, eigvals_only=True); Ep = np.array([bands(prim, k) for k in ks])
    assert err < 1e-11 and np.abs(Es - np.sort(Ep.ravel())).max() < 1e-10
    for j in range(3):  # primitive translations inside the supercell basis
        P = np.zeros((N, N), complex)
        for i, n in enumerate(tn):
            diff = n + np.eye(3, dtype=int)[j] - tn
            ip = np.where((diff @ scaled_inverse(S) % N == 0).all(axis=1))[0]
            assert len(ip) == 1
            P[ip[0], i] = np.exp(-1j * K @ (diff[ip[0]] @ A))
        P = np.kron(P, np.eye(2))
        assert np.abs(P @ Hs - Hs @ P).max() < 1e-11
        lam = np.repeat(np.exp(-1j * ks @ A[j]), 2)
        assert np.abs(W.conj().T @ P @ W - np.diag(lam)).max() < 1e-11
    return tn, tab, K, ks, W, Es, Ep, err

Kf = np.array([0.1, 0.2, 0.3])
Om = abs(np.linalg.det(A))
print(f'a = {a} bohr, alpha = {alpha} bohr^-2, t0 = {t0} Ha, onsite = {eps.tolist()} Ha')
print(f'pair cutoff = {rcut} bohr; random S tested = {ntested}')
print(f's(nearest A-B) = {np.exp(-alpha*tau[1]@tau[1]/2):.5f}, s(nearest A-A) = {np.exp(-alpha*A[0]@A[0]/2):.5f}')
print(f'cell volume = {Om:.3f} bohr^3, BZ volume = {abs(np.linalg.det(B)):.5f} bohr^-3')
for name, S in (('cube', CUBE), ('skew', SKEW), ('diag114', np.diag([1, 1, 4]))):
    U, d, V = check_group(S)
    print(f'{name}: S = {S.tolist()}, det = {idet(S)}, d = {d.tolist()}')
    if name != 'diag114':
        print(f'{name}: U = {U.tolist()}, V = {V.tolist()}')
        print(f'{name}: SBZ volume = {abs(np.linalg.det(recip(S @ A))):.5f} bohr^-3')
        gn = folded_group(S).tolist()
        for i in range(0, len(gn), 4):
            print(f'{name}: g numerators over {abs(idet(S))} (basis B): {gn[i:i+4]}')
assert smith(CUBE)[1].tolist() != smith(np.diag([1, 1, 4]))[1].tolist()

gc = folded_group(CUBE) / 4
cart = (gc - np.floor(gc + 0.49)) @ B * a / (2 * np.pi)
print('cube: g Cartesian (2pi/a):', (np.round(cart, 6) + 0.0).tolist())
_, cubetab, _, _, _, E0, Ep0, err0 = check_blocks(CUBE, np.zeros(3))
assert np.ptp(Ep0[1:], axis=0).max() < 1e-11
print('primitive Gamma (Ha):', fmt(Ep0[0]), '| X (Ha):', fmt(Ep0[1]))
print('primitive Gamma (eV):', fmt(Ep0[0] * EV, 3), '| X (eV):', fmt(Ep0[1] * EV, 3))
print('cube K=0 (Ha):', fmt(E0))
HG, OG = bloch(prim, np.zeros(3))
print('H(Gamma) AA AB BB (Ha):', fmt([HG[0, 0].real, HG[0, 1].real, HG[1, 1].real]))
print('O(Gamma) AA AB BB:', fmt([OG[0, 0].real, OG[0, 1].real, OG[1, 1].real]))
_, _, Kc, ksc, _, E1, Ep1, err1 = check_blocks(CUBE, Kf)
print(f'K = {Kf.tolist()} in basis Bs')
for g, e in zip(folded_group(CUBE).tolist(), Ep1):
    print(f'cube: primitive bands at K + {g}/4 (Ha):', fmt(e))
print('cube at K (Ha):', fmt(E1))
closure = np.abs(np.exp(1j * (ksc[0] + ksc[1] - Kc) @ (CUBE @ A).T) - 1).max()
assert closure > 0.1
print(f'coset not closed: max|exp(i(k1+k2-K).As)-1| = {closure:.4f}')
tn, _, Ks, kss, W, Es, _, err2 = check_blocks(SKEW, Kf)
print(f'block errors cube K=0, cube K, skew K (Ha): {err0:.0e} {err1:.0e} {err2:.0e}')
print('skew at K, lower 12 (Ha):', fmt(Es[:6], 4)); print('   continued (Ha):', fmt(Es[6:12], 4))
wrong = Ks + points_in_cell(SKEW)[1] / 12 @ B
miss = np.abs(Es - np.sort(np.concatenate([bands(prim, k) for k in wrong]))).max()
assert miss > 1e-3
print(f'skew: spectrum error using S^-1 instead of S^-T = {miss:.4f} Ha')

# broken periodicity in the skew cell, perturbation on the first orbital
delta, gn = 0.06, folded_group(SKEW)
proj = np.diag([1.0, 0.0])
q = gn[1]
assert (2 * q % 12).any()
Vm = W.conj().T @ np.kron(np.diag(delta * np.cos((tn @ A) @ (q / 12 @ B))), proj) @ W
dif = gn[:, None] - gn[None]
link = ((dif - q) % 12 == 0).all(axis=2) | ((dif + q) % 12 == 0).all(axis=2)
assert np.abs(Vm - np.kron(delta / 2 * link, proj)).max() < 1e-13
site = np.zeros(12); site[5] = delta
Vd = W.conj().T @ np.kron(np.diag(site), proj) @ W
assert np.abs(np.abs(Vd) - np.kron(np.full((12, 12), delta / 12), proj)).max() < 1e-13
print(f'delta = {delta} Ha, q = {q.tolist()}/12, blocks linked per row = {(np.abs(Vm[0]) > 1e-9).sum()}')
print(f'modulation coupling = {np.abs(Vm).max():.4f} Ha, defect coupling = {np.abs(Vd).max():.4f} Ha')

# zone averages of the isolated lower band
M, Ms = 12, 8
mesh = box([0] * 3, [M] * 3)
Em = np.array([bands(prim, k) for k in mesh / M @ B])
gap = Em[:, 1].min() - Em[:, 0].max()
assert gap > 0.1
mean_p = Em[:, 0].mean()
mean_s = np.mean([bands(cubetab, k)[:4].mean() for k in box([0] * 3, [Ms] * 3) / Ms @ recip(CUBE @ A)])
assert abs(mean_p - mean_s) < 1e-6  # different point sets, both exponentially converged
fR = np.fft.fftn(Em[:, 0].reshape(M, M, M)) / M ** 3
inLs = (mesh @ scaled_inverse(CUBE) % 4 == 0).all(axis=1)
filt = fR.ravel()[inLs].sum().real
assert abs(filt - E0[:4].mean()) < 1e-11
shell = sum(fR[tuple(sg * r % M)].real for r in CUBE for sg in (1, -1))
print(f'gap on {M}^3 mesh = {gap:.5f} Ha')
print(f'lower-band mean, primitive {M}^3 = {mean_p:.8f} Ha = {mean_p*EV:.5f} eV')
print(f'lower-band mean, cube {Ms}^3 = {mean_s:.8f} Ha, difference = {abs(mean_p-mean_s):.0e} Ha')
print(f'cube Gamma only = {E0[:4].mean():.8f} Ha, sum of f_T = {filt:.8f} Ha')
print(f'Gamma-only error = {E0[:4].mean()-mean_p:.6f} Ha = {(E0[:4].mean()-mean_p)*EV:.4f} eV')
print(f'first shell, six f_T with |T| = a: sum = {shell:.6f} Ha')

# plane waves: supercell potential by FFT quadrature, primitive one analytic
V0, beta, Ecut, ng = 1.0, 0.5, 3.0, 20
As = CUBE @ A; Bs = recip(As)
r = box([0] * 3, [ng] * 3) / ng @ As
R = box([-7] * 3, [8] * 3) @ A
R = R[np.linalg.norm(R - As.sum(axis=0) / 2, axis=1) < 16.5]
Vr = sum(-V0 * np.exp(-beta * ((r - x) ** 2).sum(axis=1)) for x in R)
VG = np.fft.fftn(Vr.reshape(ng, ng, ng)) / ng ** 3
m = box([-5] * 3, [6] * 3)
kin = ((Kc + m @ Bs) ** 2).sum(axis=1) / 2
m, kin = m[kin < Ecut], kin[kin < Ecut]
dm = (m[:, None] - m[None]) % ng
Hs = np.diag(kin) + VG[dm[..., 0], dm[..., 1], dm[..., 2]]
coset = m @ scaled_inverse(CUBE.T) % 4
off = np.abs(Hs[(coset[:, None] != coset[None]).any(axis=2)]).max()
def form(G2): return -V0 * (np.pi / beta) ** 1.5 * np.exp(-G2 / (4 * beta)) / Om
G = box([-5] * 3, [6] * 3) @ B
levels, sizes = [], []
for g, k in zip(folded_group(CUBE), ksc):
    e = ((k + G) ** 2).sum(axis=1) / 2
    Gk = G[e < Ecut]
    levels.append(np.linalg.eigvalsh(np.diag(e[e < Ecut]) + form(((Gk[:, None] - Gk[None]) ** 2).sum(axis=2))))
    sizes.append(len(Gk))
    assert len(Gk) == (coset == g).all(axis=1).sum()
Epw = np.linalg.eigvalsh(Hs)
pwerr = np.abs(Epw - np.sort(np.concatenate(levels))).max()
assert off < 1e-12 and pwerr < 1e-10
print(f'plane waves: V0 = {V0} Ha, beta = {beta} bohr^-2, Ecut = {Ecut} Ha, grid {ng}^3')
print(f'V(0) = {VG[0,0,0].real:.6f} Ha, V(111) = {VG[1,1,1].real:.6f} Ha, V(200) = {VG[2,0,0].real:.6f} Ha')
print(f'cube basis size = {len(m)}, block sizes = {sizes}')
print(f'largest off-coset element = {off:.0e} Ha, spectrum error = {pwerr:.0e} Ha')
print('cube lowest 6 at K (Ha):', fmt(Epw[:6]))
print('lowest level of each block (Ha):', fmt([x[0] for x in levels]))
print('OK')
```

Output:

```
a = 8.0 bohr, alpha = 0.25 bohr^-2, t0 = 0.8 Ha, onsite = [-0.5, 0.1] Ha
pair cutoff = 17.5 bohr; random S tested = 150
s(nearest A-B) = 0.22313, s(nearest A-A) = 0.01832
cell volume = 128.000 bohr^3, BZ volume = 1.93789 bohr^-3
cube: S = [[-1, 1, 1], [1, -1, 1], [1, 1, -1]], det = 4, d = [1, 2, 2]
cube: U = [[-1, 0, 0], [1, 1, 0], [1, 0, 1]], V = [[1, 1, 1], [0, 0, 1], [0, 1, 0]]
cube: SBZ volume = 0.48447 bohr^-3
cube: g numerators over 4 (basis B): [[0, 0, 0], [2, 2, 0], [2, 0, 2], [0, 2, 2]]
skew: S = [[2, 1, 0], [0, 3, 0], [0, 0, -2]], det = -12, d = [1, 2, 6]
skew: U = [[1, 0, 0], [0, 0, -1], [3, -1, 0]], V = [[0, 0, 1], [1, 0, -2], [0, 1, 0]]
skew: SBZ volume = 0.16149 bohr^-3
skew: g numerators over 12 (basis B): [[0, 0, 0], [2, 8, 0], [4, 4, 0], [6, 0, 0]]
skew: g numerators over 12 (basis B): [[8, 8, 0], [10, 4, 0], [0, 0, 6], [2, 8, 6]]
skew: g numerators over 12 (basis B): [[4, 4, 6], [6, 0, 6], [8, 8, 6], [10, 4, 6]]
diag114: S = [[1, 0, 0], [0, 1, 0], [0, 0, 4]], det = 4, d = [1, 1, 4]
cube: g Cartesian (2pi/a): [[0.0, 0.0, 0.0], [0.0, 0.0, 1.0], [0.0, 1.0, 0.0], [1.0, 0.0, 0.0]]
primitive Gamma (Ha): -0.59924 1.42340 | X (Ha): -0.47697 0.16909
primitive Gamma (eV): -16.306 38.733 | X (eV): -12.979 4.601
cube K=0 (Ha): -0.59924 -0.47697 -0.47697 -0.47697 0.16909 0.16909 0.16909 1.42340
H(Gamma) AA AB BB (Ha): -0.67756 -0.75399 -0.07756
O(Gamma) AA AB BB: 1.22195 0.94248 1.22195
K = [0.1, 0.2, 0.3] in basis Bs
cube: primitive bands at K + [0, 0, 0]/4 (Ha): -0.57590 0.94805
cube: primitive bands at K + [2, 2, 0]/4 (Ha): -0.51346 0.34892
cube: primitive bands at K + [2, 0, 2]/4 (Ha): -0.49380 0.24421
cube: primitive bands at K + [0, 2, 2]/4 (Ha): -0.48478 0.20313
cube at K (Ha): -0.57590 -0.51346 -0.49380 -0.48478 0.20313 0.24421 0.34892 0.94805
coset not closed: max|exp(i(k1+k2-K).As)-1| = 1.6180
block errors cube K=0, cube K, skew K (Ha): 2e-15 2e-16 7e-16
skew at K, lower 12 (Ha): -0.5818 -0.5597 -0.5492 -0.5388 -0.5271 -0.5115
   continued (Ha): -0.5077 -0.4951 -0.4928 -0.4907 -0.4823 -0.4823
skew: spectrum error using S^-1 instead of S^-T = 0.1038 Ha
delta = 0.06 Ha, q = [2, 8, 0]/12, blocks linked per row = 2
modulation coupling = 0.0300 Ha, defect coupling = 0.0050 Ha
gap on 12^3 mesh = 0.64563 Ha
lower-band mean, primitive 12^3 = -0.51879491 Ha = -14.11713 eV
lower-band mean, cube 8^3 = -0.51879491 Ha, difference = 2e-11 Ha
cube Gamma only = -0.50753700 Ha, sum of f_T = -0.50753700 Ha
Gamma-only error = 0.011258 Ha = 0.3063 eV
first shell, six f_T with |T| = a: sum = 0.007550 Ha
plane waves: V0 = 1.0 Ha, beta = 0.5 bohr^-2, Ecut = 3.0 Ha, grid 20^3
V(0) = -0.123044 Ha, V(111) = -0.048777 Ha, V(200) = -0.035832 Ha
cube basis size = 125, block sizes = [31, 31, 31, 32]
largest off-coset element = 6e-18 Ha, spectrum error = 9e-15 Ha
cube lowest 6 at K (Ha): -0.12077 -0.01470 0.02785 0.05282 0.23490 0.25332
lowest level of each block (Ha): -0.12077 -0.01470 0.02785 0.05282
OK
```
